# Heavy-hole masses in compressively strained (001) GaAs

## Problem

A GaAs layer is grown coherently on a (001) buffer of smaller lattice constant. Its in-plane strain is $e_{xx}=e_{yy}<0$, there is no shear strain, and its top face is free of stress. The $z$ axis points along growth. The Luttinger parameters are $\gamma_1=6.98$ and $\gamma_2=2.06$.

(a) Find which valence band lies on top, and the heavy-light splitting $D$ for a strain of $-1\,\%$.

(b) Show that the decoupled heavy-hole band has masses $0.11\,m_0$ in plane and $0.35\,m_0$ along growth.

(c) State when "decoupled" is justified, and estimate the error of the in-plane mass at the in-plane wave number where the parabolic hole energy equals $k_BT$ at 300 K.

(d) Find what the split-off band and the conduction band do to these masses.

Rough typical values for GaAs serve for the other parameters: $\gamma_3=2.93$, elastic constants $C_{11}=120$ GPa and $C_{12}=55$ GPa, axial deformation potential $b=-2.0$ eV, and spin-orbit splitting $\Delta_{so}=0.34$ eV.

**Starting point.** Write $c=\hbar^2/2m_0=0.0381$ eV nm². The four upper valence states at $k=0$ form a $J=3/2$ multiplet. With electron energy counted upwards, its Hamiltonian to second order in $k$ is

$$H_k=-c\Big[\big(\gamma_1+\tfrac52\gamma_2\big)k^2-2\gamma_2\sum_i J_i^2k_i^2-2\gamma_3\sum_{i<j}(J_iJ_j+J_jJ_i)k_ik_j\Big].$$

This form defines the Luttinger parameters. It omits the small terms odd in $k$ that the missing inversion centre of GaAs permits. Strain components transform like products $k_ik_j$, so strain without shear enters as

$$H_e=-b\sum_i\big(J_i^2-\tfrac54\big)e_{ii},$$

plus a term proportional to the volume change, which shifts all four states alike and is dropped here.

## Hints

1. Zero normal stress on the top face fixes $e_{zz}$. Then use $J_x^2+J_y^2+J_z^2=15/4$ to write the strain term with $J_z$ alone.
2. Take the expectation value of $H_k$ in the state $m=3/2$. Which operators change $m$, and by how much?
3. What power of $k$ stands in the heavy-light matrix elements? Use it in second-order perturbation theory.
4. For $k_z=0$ the four-band problem splits into $2\times2$ blocks.
5. For the other bands, write the heavy hole as $(X+iY)/\sqrt2$ with spin up.

## Solution

### (a) Order of the bands

The normal stress on the top face is $C_{11}e_{zz}+C_{12}(e_{xx}+e_{yy})$. Setting it to zero gives

$$e_{zz}=-\frac{2C_{12}}{C_{11}}e_{xx}=-\frac{110}{120}(-1\,\%)=0.917\,\%.$$

The layer is squeezed in plane and expands along growth. With $e_{xx}=e_{yy}$ and $J_x^2+J_y^2=15/4-J_z^2$,

$$\sum_i\big(J_i^2-\tfrac54\big)e_{ii}=\big(\tfrac54-J_z^2\big)e_{xx}+\big(J_z^2-\tfrac54\big)e_{zz}=\big(J_z^2-\tfrac54\big)(e_{zz}-e_{xx}),$$

and therefore

$$H_e=q\,\big(J_z^2-\tfrac54\big),\qquad q=b\,(e_{xx}-e_{zz}).$$

The bracket is $9/4-5/4=+1$ for the heavy holes, $m=\pm3/2$, and $1/4-5/4=-1$ for the light holes, $m=\pm1/2$. Under compression $e_{xx}-e_{zz}<0$, and $b<0$, so $q>0$: the heavy holes lie on top. The numbers are

$$q=(-2.0\ \text{eV})(-0.01917)=38.3\ \text{meV},\qquad D=2q=76.7\ \text{meV}.$$

### (b) The two masses

Let $J_\pm=J_x\pm iJ_y$. Then

$$J_x^2-J_y^2=\tfrac12(J_+^2+J_-^2),\qquad J_xJ_y+J_yJ_x=\tfrac1{2i}(J_+^2-J_-^2).$$

Both change $m$ by $\pm2$ and have no diagonal elements. The operators $J_xJ_z+J_zJ_x$ and $J_yJ_z+J_zJ_y$ change $m$ by $\pm1$, so they have none either. This removes $\gamma_3$ from the diagonal and makes $\langle J_x^2\rangle=\langle J_y^2\rangle$. For $m=\pm3/2$,

$$\langle J_z^2\rangle=\tfrac94,\qquad \langle J_x^2\rangle=\langle J_y^2\rangle=\tfrac12\big(\tfrac{15}4-\tfrac94\big)=\tfrac34 .$$

No term changes $m$ by 3, so $H_k$ does not connect $+3/2$ with $-3/2$. The coefficient of $-ck_x^2$, and equally of $-ck_y^2$, is

$$\gamma_1+\tfrac52\gamma_2-2\gamma_2\cdot\tfrac34=\gamma_1+\gamma_2,$$

and that of $-ck_z^2$ is

$$\gamma_1+\tfrac52\gamma_2-2\gamma_2\cdot\tfrac94=\gamma_1-2\gamma_2 .$$

The hole energy, measured downwards from the band edge, is thus

$$E_h=\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\gamma_2)(k_x^2+k_y^2)+(\gamma_1-2\gamma_2)k_z^2\Big].$$

Comparison with $\hbar^2k^2/2m$ gives

$$\frac{m_\parallel}{m_0}=\frac1{6.98+2.06}=\frac1{9.04}=0.11,\qquad \frac{m_z}{m_0}=\frac1{6.98-4.12}=\frac1{2.86}=0.35 .$$

The "heavy" hole is heavy along growth only. In plane it is lighter than the light-hole band, whose mass is found in Variation 1. The size of the strain does not appear: strain selects the states, and the Luttinger parameters set their masses.

### (c) When the bands decouple

The diagonal result neglects the heavy-light matrix elements. To find them, use $\langle\tfrac32|J_+|\tfrac12\rangle=\sqrt3$ and $\langle\tfrac12|J_+|-\tfrac12\rangle=2$, and put $k_\pm=k_x\pm ik_y$.

For a change of $m$ by one, $J_xk_x+J_yk_y=\tfrac12(J_+k_-+J_-k_+)$. Since $J_+J_z+J_zJ_+$ has the element $\sqrt3(\tfrac12+\tfrac32)=2\sqrt3$,

$$S\equiv\langle\tfrac32|H_k|\tfrac12\rangle=2c\gamma_3\cdot\tfrac12k_-k_z\cdot2\sqrt3=2\sqrt3\,c\gamma_3k_-k_z .$$

For a change by two, $\langle\tfrac32|J_+^2|-\tfrac12\rangle=2\sqrt3$. The parts of $J_x^2$ and $J_y^2$ that contain $J_+^2$ are $\pm\tfrac14J_+^2$, with elements $\pm\sqrt3/2$, while $J_xJ_y+J_yJ_x$ has the element $2\sqrt3/2i=-i\sqrt3$. Hence

$$R\equiv\langle\tfrac32|H_k|-\tfrac12\rangle=\sqrt3\,c\big[\gamma_2(k_x^2-k_y^2)-2i\gamma_3k_xk_y\big].$$

Both elements are quadratic in $k$. Second-order repulsion is an element squared over the splitting, hence of order $c^2k^4/D$. It cannot change the coefficient of $k^2$. At fixed nonzero $D$ and $k\to0$, the two masses therefore hold without correction in this model. Away from the edge, the condition is that the kinetic energy be small against $D$.

For in-plane motion $S=0$, and the state $3/2$ couples only to $-1/2$. The light-hole diagonal energy is $-q-c(\gamma_1-\gamma_2)k^2$, because $\langle J_x^2\rangle=7/4$ there. The mean of the two diagonal energies is $-c\gamma_1k^2$ and half their difference is $q-c\gamma_2k^2$. The upper root of the $2\times2$ block, subtracted from the edge $q$, gives

$$E_h=c\gamma_1k^2+q-\sqrt{(q-c\gamma_2k^2)^2+3c^2\gamma^2k^4},$$

with $\gamma=\gamma_2$ along [100] and $\gamma=\gamma_3$ along [110]. For small $k$ the root is $q-c\gamma_2k^2+3c^2\gamma^2k^4/2q$, so

$$E_h\approx c(\gamma_1+\gamma_2)k^2-\frac{3c^2\gamma^2k^4}{D}.$$

The light holes push the heavy-hole level up, the hole energy falls, and the hole becomes heavier.

**A thermal hole.** At 300 K, $k_BT=25.85$ meV. Choose $k$ so that the parabolic energy equals this value: $ck^2=25.85/9.04=2.860$ meV, or $k=0.274$ nm⁻¹. Along [100], in meV,

$$E_h=19.96+38.33-\sqrt{(38.33-5.89)^2+3(5.89)^2}=24.3 .$$

The mass defined by $E_h=\hbar^2k^2/2m$ is $2.860/24.3=0.118$ in units of $m_0$. Along [110], $c\gamma_3k^2=8.38$ meV, and the same formula gives 0.126. Relative to the edge mass these are increases of 6 % and 14 %. The band is isotropic in plane at its edge and becomes warped above it.

These figures hold for $k_z=0$ only. At fixed $k_z\neq0$ the element $S$ is linear in the in-plane wave number. The heavy-light spacing there is $D+4c\gamma_2k_z^2$, so the in-plane curvature itself changes:

$$\frac{m_0}{m_\parallel(k_z)}=\gamma_1+\gamma_2-\frac{12\gamma_3^2\,ck_z^2}{D+4c\gamma_2k_z^2}.$$

If the motion along growth carries $k_BT/2$, then $ck_z^2=4.52$ meV, the correction is 4.09, and the in-plane mass is 0.20. A hole in a bulk-like layer at 300 K thus departs from 0.11 far more than the $k_z=0$ estimate suggests.

**Zero strain.** Setting $q=0$ first, at finite $k$, gives

$$E_h=ck^2\Big[\gamma_1-\sqrt{\gamma_2^2+3\gamma^2}\Big].$$

Along [100] the root is $2\gamma_2$ and the top-band mass is $1/(\gamma_1-2\gamma_2)=0.35$. Along [110] it is 0.67. The value 0.11 is therefore not a property of the top band of unstrained GaAs. The limits $k\to0$ and $D\to0$ do not commute, and the smaller the strain, the smaller the energy range in which 0.11 applies.

### (d) The other bands

**Split-off band.** Its states have $m=\pm1/2$. Strain of the present kind is symmetric about $z$ and conserves $m$, so it mixes them with light holes and not with heavy holes. The heavy-hole coupling to them is again quadratic in $k$, and the edge masses stay as they are. Diagonalizing the six-band Hamiltonian gives 0.1106 along both [100] and [110], and 0.3497 along [001].

The splitting does change. The heavy hole is made of $X$ and $Y$ orbitals with a definite spin, so these orbitals shift by $q$. The shift has zero trace, so $Z$ moves by $-2q$. The strain operator is thus $q-3q|Z\rangle\langle Z|$. The light hole has $Z$ weight $2/3$ and the split-off state $1/3$, which gives diagonal shifts $-q$ and $0$, and a coupling of size $3q\sqrt{2/9}=\sqrt2\,q$. The upper root of this $2\times2$ problem is

$$E_{lh}=\tfrac12\Big[-(q+\Delta_{so})+\sqrt{(\Delta_{so}-q)^2+8q^2}\Big]=\tfrac12(-378.3+320.6)=-28.9\ \text{meV}.$$

The splitting falls from 76.7 to $38.3+28.9=67.2$ meV.

At finite $k$ the split-off band also matters for the heavy hole. Enlarging a Hamiltonian by further states cannot lower its highest eigenvalue, by the variational principle. The edge itself stays at $q$, so the hole energy at given $k$ can only fall or stay. At the thermal $k$ above, the six-band masses are 0.124 along [100] and 0.141 along [110], which are 12 % and 27 % above the edge value. These replace the four-band estimates as the answer to (c) at $k_z=0$; including the conduction band explicitly raises them by up to about two percentage points. For a bulk-like layer with all directions of $k$ occupied, the Boltzmann average of the six-band top-band curvature at 300 K corresponds to masses of about 0.37 in plane and 0.51 along growth. The edge masses therefore do not describe room-temperature holes at this strain.

The smaller splitting also admits some light holes. For parabolic bands and Boltzmann statistics, the population ratio is

$$\frac{m_{lh,\parallel}\sqrt{m_{lh,z}}}{m_\parallel\sqrt{m_z}}\,e^{-67.2/25.85}.$$

With the six-band light-hole edge masses, 0.168 and 0.111, it is about 6 % at 300 K. This overestimates the occupation of the second band, because the bands are not parabolic at thermal energies: the top band holds about three times as many thermal states as its edge masses imply, and summing Boltzmann factors over the full six-band dispersion gives roughly 1.5 %. That figure counts by band, not by character. The top band is itself mixed away from the edge, and about a quarter of the thermal hole weight lies in states other than $m=\pm3/2$.

**Conduction band.** Its $s$-like state $S$ couples to the orbital $X$ by $iPk_x$, and likewise for $Y$ and $Z$. Write $P^2=cE_p$. For $(X+iY)/\sqrt2$ the squared coupling is $cE_p(k_x^2+k_y^2)/2$, with no $k_z$. Across a gap $E_g$ it pushes the heavy hole down by $cE_p(k_x^2+k_y^2)/2E_g$. The conduction band thus supplies $E_p/2E_g$ of the in-plane inverse mass and nothing of the growth one.

This part is already inside $\gamma_1+\gamma_2$, at the gap to which the parameters belong. Take that gap as 1.52 eV, the rough low-temperature value, with $E_p=25$ eV, also rough. The volume change is $2e_{xx}+e_{zz}=-1.083\,\%$. With a rough gap deformation potential of $-8.5$ eV, it opens the gap by 92 meV; the heavy-hole shift takes back 38 meV, leaving $+54$ meV. At low temperature,

$$\frac{m_0}{m_\parallel}=9.04+\frac{25}{2}\Big(\frac1{1.574}-\frac1{1.52}\Big)=8.76,$$

a mass of 0.114. At 300 K the unstrained gap is roughly 1.42 eV, the strained one 1.474 eV, and the mass 0.108. Here $E_p$ and the contributions of all other bands are held fixed, and the whole thermal change of the gap is assumed to act on the mass. These shifts of about 3 % either way leave the rounded value 0.11 in place.

### The real layer

A compression of 1 % can be imposed by a relaxed GaAsP buffer. At such a strain, a layer stays free of misfit dislocations only up to a thickness of very roughly ten nanometres. A layer that thin is not bulk-like, and $k_z$ cannot be taken to zero in it. For a thickness of 10 nm, Variation 2 finds that confinement raises the in-plane edge mass by about 16 % in a four-band hard-wall model. Penetration into real barriers is left out there. Most of the values quoted here are in the numerical output below.

## Variation 1: tension instead of compression

*Let $e_{xx}=+1\,\%$. Which masses does the top band have?*

Now $q=-38.3$ meV and the light holes lie on top. For $m=\pm1/2$, $\langle J_z^2\rangle=1/4$ and $\langle J_x^2\rangle=\langle J_y^2\rangle=7/4$. The in-plane and growth coefficients are

$$\gamma_1+\tfrac52\gamma_2-\tfrac72\gamma_2=\gamma_1-\gamma_2=4.92,\qquad \gamma_1+\tfrac52\gamma_2-\tfrac12\gamma_2=\gamma_1+2\gamma_2=11.10 .$$

The four-band masses are 0.20 in plane and 0.09 along growth. They are less secure than the heavy-hole pair, because strain mixes the light hole with the split-off band already at $k=0$. Under 1 % compression, that mixing moves the light-hole masses from 0.203 and 0.090 to 0.168 and 0.111. Under 1 % tension it moves the top-band masses the other way, to 0.24 in plane and 0.079 along growth.

## Variation 2: a 10 nm well

*Confine the compressed layer between hard walls a distance $L=10$ nm apart. Find the in-plane edge mass of the lowest heavy-hole subband.*

At $k_x=k_y=0$ the Hamiltonian is diagonal in $m$, with envelopes $\sqrt{2/L}\,\sin(n\pi z/L)$. The growth mass sets the confinement energy, $c(\gamma_1-2\gamma_2)(\pi/L)^2=10.8$ meV.

For small $k_x$, the element $S$ contains $k_z\to-i\,d/dz$ and is linear in $k_x$. It links the first heavy-hole level to light-hole level $n$ through

$$p_n=\frac2L\int_0^\pi\sin nu\,\cos u\,du=\frac{4n}{L(n^2-1)}\quad(n\ \text{even}),$$

and $p_n=0$ for odd $n$. This follows from $2\sin nu\cos u=\sin(n+1)u+\sin(n-1)u$. The energy denominators are

$$\Delta_n=D+c\frac{\pi^2}{L^2}\big[n^2(\gamma_1+2\gamma_2)-(\gamma_1-2\gamma_2)\big].$$

The repulsion is now of order $k_x^2$ and does change the mass:

$$\frac{m_0}{m_\parallel}=\gamma_1+\gamma_2-12\gamma_3^2c\sum_{n\ \text{even}}\frac{p_n^2}{\Delta_n}.$$

For $n=2$, $p_2^2=0.0711$ nm⁻² and $\Delta_2=0.233$ eV, so the term is $3.925\times0.0711/0.233=1.20$. The higher levels add about 0.08. The inverse mass is 7.76 and the mass 0.129, which is 16 % above the bulk-edge value. Diagonalizing the four-band well Hamiltonian in 30 sine functions agrees with the sum to within 0.1 %.

As $L\to\infty$ at fixed $D$, $p_n^2$ falls as $1/L^2$ while $\Delta_n\to D$, and the bulk value 0.11 returns.

## Values computed for the example and the checks

```
g1: 6.98 (none)
g2: 2.06 (none)
g3, rough: 2.93 (none)
hbar^2/2m0: 0.03810 eV nm^2
C11, rough: 120 GPa
C12, rough: 55 GPa
b, rough: -2.0 eV
In-plane strain: -1.00 %
Growth strain: 0.917 %
Heavy-hole shift q: 38.33 meV
Splitting D, four bands: 76.67 meV
g1+g2: 9.04 (none)
g1-2g2: 2.86 (none)
HH mass in plane, formula: 0.1106 m0
HH mass growth, formula: 0.3497 m0
HH mass [100], six bands: 0.1106 m0
HH mass [110], six bands: 0.1106 m0
HH mass [001], six bands: 0.3497 m0
LH mass in plane, four bands: 0.2033 m0
LH mass growth, four bands: 0.0901 m0
Zero strain, top mass [100]: 0.3497 m0
Zero strain, top mass [110]: 0.6654 m0
1% tension, top mass in plane, four bands: 0.2033 m0
1% tension, top mass growth, four bands: 0.0901 m0
kT at 300 K: 25.85 meV
In-plane k at parabolic energy kT: 0.2740 1/nm
E/k^2 mass there [100], four bands: 0.1178 m0
E/k^2 mass there [110], four bands: 0.1257 m0
E/k^2 mass there [100], six bands: 0.1244 m0
E/k^2 mass there [110], six bands: 0.1410 m0
Spin-orbit splitting, rough: 0.34 eV
HH-LH splitting, six bands: 67.22 meV
LH mass in plane, six bands: 0.1676 m0
LH mass growth, six bands: 0.1110 m0
LH/HH population, 300 K, parabolic: 6.3 %
Ep, rough: 25.0 eV
Gap deformation potential, rough: -8.5 eV
Unstrained gap, cold, rough: 1.52 eV
Unstrained gap, 300 K, rough: 1.42 eV
Strain change of gap to HH: 53.8 meV
In-plane HH mass, strained gap, cold: 0.1142 m0
In-plane HH mass, strained gap, 300 K: 0.1075 m0
Well width: 10.0 nm
HH1 confinement energy: 10.75 meV
HH1 in-plane edge mass in well: 0.1288 m0
Well mass change from bulk: 16.5 %
```
